\subsection*{On the delta function in the self-energy}

\textbf{Conventions.} The wire runs along $x$, and $\mathbf s=(y,z)$ is the position in its cross-section of area $A$. The modes $\phi_n(\mathbf s)$ are real and orthonormal over the cross-section. A mode label $n$ stands for a pair $(p,q)$ of positive integers. Green functions are retarded, at energy $E$, and spin is conserved.

\textbf{Problem 1.} An electron in a uniform wire feels the potential $U(\mathbf r)=\Xi\,\theta(\mathbf r)$. Here $\theta$ is a static scalar strain field, not confined to the wire, with elastic energy $\tfrac12 C\int\theta^2\,d^3r$ and classical thermal amplitudes at temperature $T$. Find the self-energy to second order in $U$, and project it on a finite set of modes.

\textbf{Solution.} Expand $\theta=\sum_j c_j f_j$ in a complete set of real orthonormal functions $f_j(\mathbf r)$. The energy becomes $\tfrac12C\sum_j c_j^2$, so the amplitudes are independent Gaussian variables with $\langle c_ic_j\rangle=\delta_{ij}k_BT/C$. Completeness of the $f_j$ turns the remaining sum into a delta function:
\begin{equation}
\langle U(\mathbf r)U(\mathbf r')\rangle=D\,\delta(\mathbf r-\mathbf r'),\qquad D=\frac{\Xi^2k_BT}{C}.
\end{equation}
Since $\langle U\rangle=0$, the first correction to the averaged Green function is $G\langle UGU\rangle G$, with $G$ the unperturbed function. The middle factor is the self-energy,
\begin{equation}
\Sigma(\mathbf r,\mathbf r')=D\,\delta(\mathbf r-\mathbf r')\,G(\mathbf r,\mathbf r).
\end{equation}
Now insert $G(\mathbf r,\mathbf r')=\sum_{kl}\phi_k(\mathbf s)G_{kl}(x,x')\phi_l(\mathbf s')$, multiply by $\phi_m(\mathbf s)\phi_n(\mathbf s')$ and integrate over both cross-section positions. The delta function removes one of the two integrals and leaves four modes at one point:
\begin{equation}
\Sigma_{mn}(x,x')=D\,\delta(x-x')\sum_{kl}G_{kl}(x,x)\int\phi_m\phi_n\phi_k\phi_l\,d^2s .
\end{equation}
In the unperturbed uniform wire the modes do not mix, so $G_{kl}=\delta_{kl}\,g_k$. Write $\Sigma_{mn}=\sigma_{mn}\,\delta(x-x')$. The diagonal elements are then
\begin{equation}
\sigma_{mm}=D\sum_nF_{mn}\,g_n,\qquad F_{mn}=\int\phi_m^2\,\phi_n^2\,d^2s .
\end{equation}
The form factor $F_{mn}$ is an inverse area. It contains squares of both modes because the potential acts twice at the same point: $m$ enters and leaves there, and $n$ propagates in between.

\subsection*{On the extra one half}

\textbf{Problem 2.} For hard walls at $y=0$ and $y=L$ the normalised functions are $\sqrt{2/L}\,\sin(p\pi y/L)$. Find the integral of the product of two densities with numbers $p$ and $p'$.

\textbf{Solution.} Each density is its mean plus a ripple,
\begin{equation}
\frac2L\sin^2\frac{p\pi y}{L}=\frac1L\left(1-\cos\frac{2p\pi y}{L}\right).
\end{equation}
In the product, the constant term integrates to $1/L$. Each single cosine completes $p$ or $p'$ full periods and integrates to zero. The product of the two cosines integrates to $L/2$ if $p=p'$ and to zero otherwise. Hence
\begin{equation}
\frac{4}{L^2}\int_0^L\sin^2\frac{p\pi y}{L}\,\sin^2\frac{p'\pi y}{L}\,dy=\frac1L\left(1+\frac12\delta_{pp'}\right).
\end{equation}
The value $1/L$ is what two uniform densities would give. The extra half is the overlap of a ripple with itself. It does not depend on $p$, so a high mode keeps it in full although its ripple is fine.

\subsection*{On the meaning of ``agree''}

\textbf{Problem 3.} (a) Find $F_{mn}$ for a rectangle with sides $W$ and $H$, $A=WH$. (b) In a square wire with equal masses along $y$ and $z$, the modes $(1,2)$ and $(2,1)$ are degenerate. Find the form factors of $\phi_\pm=(\phi_{12}\pm\phi_{21})/\sqrt2$.

\textbf{Solution.} (a) The modes are products,
\begin{equation}
\phi_{pq}=\frac{2}{\sqrt A}\,\sin\frac{p\pi y}{W}\,\sin\frac{q\pi z}{H},
\end{equation}
so the integral over the cross-section splits into two integrals of Problem 2:
\begin{equation}
F_{pq,p'q'}=\frac1A\left(1+\frac12\delta_{pp'}\right)\left(1+\frac12\delta_{qq'}\right)=
\begin{cases}
\frac94\,\frac1A, & p=p',\ q=q',\\
\frac32\,\frac1A, & \text{one equality holds},\\
1/A, & \text{neither holds}.
\end{cases}
\end{equation}
The comparison is made direction by direction. The modes $(1,2)$ and $(2,1)$ contain the same two integers, yet they agree in neither direction, and their form factor is $1/A$.

(b) Terms such as $\int\phi_{12}^3\phi_{21}\,d^2s$ vanish, because $\sin(\pi y/W)$ is even and $\sin(2\pi y/W)$ is odd about the middle of the side. What remains is
\begin{equation}
\int\phi_\pm^4\,d^2s=\frac14\left(\frac94+\frac94+6\right)\frac1A=\frac{21}{8A},\qquad
\int\phi_+^2\phi_-^2\,d^2s=\frac14\left(\frac94+\frac94-2\right)\frac1A=\frac{5}{8A}.
\end{equation}
The three values of part (a) therefore belong to the product modes, and a rotation within a degenerate pair changes them. The sum over the pair does not change here: $21/8+5/8=9/4+1$. As both members have the same $g_n$, the pair contributes equally to $\sigma_{mm}$ in either basis.

\subsection*{On the off-diagonal elements}

\textbf{Problem 4.} The unperturbed $G$ is diagonal in the modes. Is $\Sigma$ diagonal too?

\textbf{Solution.} For $m\ne n$ the integral $\int\phi_m\phi_n\phi_k^2\,d^2s$ is needed. In one direction, with numbers $p$, $p'$ for the outer modes and $r$ for the inner one, use
\begin{equation}
2\sin\frac{p\pi y}{L}\sin\frac{p'\pi y}{L}=\cos\frac{(p-p')\pi y}{L}-\cos\frac{(p+p')\pi y}{L}
\end{equation}
and multiply by $1-\cos(2r\pi y/L)$. Integration gives
\begin{equation}
J_{pp'r}=\frac1L\left(\delta_{pp'}+\frac12\delta_{p+p',2r}-\frac12\delta_{|p-p'|,2r}\right).
\end{equation}
For $p=p'$ this is the result of Problem 2. For $p\neq p'$ it vanishes when $p+p'$ is odd, but not in general when $p+p'$ is even. For the pair $1,3$ it equals $-1/(2L)$ at $r=1$ and $+1/(2L)$ at $r=2$. Thus $\Sigma$ is not diagonal, and between the modes $(1,1)$ and $(1,3)$ of the rectangle
\begin{equation}
\sigma_{11,13}=\frac{D}{2A}\sum_r\left(1+\frac12\delta_{r1}\right)\left(g_{r2}-g_{r1}\right).
\end{equation}
Two neighbouring Green functions enter with opposite signs. For modes that are not degenerate, the complex energy shift to first order in $D$ is the diagonal element $\sigma_{mm}$; the off-diagonal ones enter at order $D^2$. The table of $F_{mn}$ is thus sufficient at first order, while a $G$ that has been dressed with $\Sigma$ calls for the full four-mode integral.

\subsection*{On the step from form factor to rate}

\textbf{Problem 5.} The mass along the wire is $m_x$, and mode $n$ has its bottom at $E_n$. Find the scattering rate of mode $m$ to first order in $D$, and settle whether a factor of two for spin belongs in it.

\textbf{Solution.} Let $\varepsilon_n=E-E_n>0$, $k_n=\sqrt{2m_x\varepsilon_n}/\hbar$ and $v_n=\hbar k_n/m_x$. Closing the contour in the upper half-plane around the pole at $k_n+i0$ gives
\begin{equation}
g_n=\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,\frac{1}{\varepsilon_n+i0-\hbar^2k^2/2m_x}=-\frac{i}{\hbar v_n}.
\end{equation}
For $\varepsilon_n<0$ the wave number $k_n$ is imaginary and $g_n$ is real, so closed modes do not contribute to the imaginary part. An amplitude that evolves as $e^{-i\sigma_{mm}t/\hbar}$ has a probability that decays as $e^{-\Gamma_mt/\hbar}$ with $\Gamma_m=-2\,\mathrm{Im}\,\sigma_{mm}$. Therefore
\begin{equation}
\Gamma_m=2D\sum_{n\ \mathrm{open}}\frac{F_{mn}}{\hbar v_n},\qquad \frac1{\tau_m}=\frac{\Gamma_m}{\hbar}.
\end{equation}
The golden rule gives the same. The number of states per length below $\varepsilon_n$, for one spin and both directions of motion, is $k_n/\pi$. Its derivative is the density of states $1/(\pi\hbar v_n)$, and $2\pi DF_{mn}$ times this density is the term above. The potential does not flip spin, so the final states have one spin direction and no factor of two is added.

\subsection*{On a tall and narrow cross-section}

\textbf{Problem 6.} A silicon fin has width $W=$ 6 nm and height $H=$ 40 nm, at 300 K. Model it as a hard-walled rectangle with a flat potential inside and one valley whose principal axes lie along $x,y,z$. The assumed masses are 0.2 (along the fin), 0.9 (across the width) and 0.2 (along the height) electron masses, and the assumed deformation potential is $\Xi=$ 9 eV. For $C$ take the compiled value $C_{11}=$ 165.64 GPa (Oses 2018). Find the form factors that matter for an electron at energy 20 meV above the bottom of the lowest mode, and the broadening of that mode.

\textbf{Solution.} The area is 240 nm$^2$. The inverse form factors, read as effective areas, are 107 nm$^2$ for two agreements, 160 nm$^2$ for one and 240 nm$^2$ for none.

Which of them occur is decided by the mode energies
\begin{equation}
E_{pq}=p^2w_y+q^2w_z,\qquad w_y=\frac{\pi^2\hbar^2}{2m_yW^2},\qquad w_z=\frac{\pi^2\hbar^2}{2m_zH^2},
\end{equation}
with $w_y=$ 11.6 meV and $w_z=$ 1.18 meV. The second width mode opens at $3w_y=$ 34.8 meV above the lowest mode, which is higher than the electron energy. All open modes therefore have $p=1$. Their energies above the bottom are $\varepsilon_q=E-E_{1q}$, positive for $q\le4$ and negative for $q\ge5$. With $D=\Xi^2k_BT/C_{11}$, the terms of $\Gamma_{11}$ are:

\begin{center}
\begin{tabular}{cccc}
$q$ & $\varepsilon_q$ (meV) & $A\,F_{11,1q}$ & term of $\Gamma_{11}$ (meV)\\
\hline
1 & 20 & $9/4$ & 0.308\\
2 & 16.5 & $3/2$ & 0.226\\
3 & 10.6 & $3/2$ & 0.282\\
4 & 2.37 & $3/2$ & 0.595
\end{tabular}
\end{center}

The sum is $\Gamma_{11}=$ 1.41 meV, a rate of 2.14 per picosecond. The value $1/A$ does not occur, because every open mode shares the width number.

The common width factor can be taken out of the sum. For any open mode $(1,q)$,
\begin{equation}
\Gamma_{1q}=\frac{3D}{A}\left(\sum_{q'}\frac1{\hbar v_{q'}}+\frac{1}{2\hbar v_q}\right).
\end{equation}
With $1/A$ for every pair, the prefactor would be $2D/A$ and the second term would be absent. The ratio of the two results is
\begin{equation}
\frac32\left(1+\frac{1/v_q}{2\sum_{q'}1/v_{q'}}\right),
\end{equation}
which lies between $3/2$ and $9/4$. It equals 1.62 for the lowest mode and 1.84 for $q=4$, whose velocity is the smallest of the four. At the same total energy the mode $q=4$ has $\Gamma_{14}=$ 1.61 meV. The two broadenings differ through the self-term alone.

The off-diagonal element of Problem 4 can be checked in the same model. With $p=1$ for all open modes,
\begin{equation}
-\mathrm{Im}\,\sigma_{11,13}=\frac{3D}{4A}\left(\frac1{\hbar v_2}-\frac1{\hbar v_1}\right),
\end{equation}
which is 0.74 per cent of $-\mathrm{Im}\,\sigma_{11,11}=\Gamma_{11}/2$. The near-equality of the first two velocities makes it small. These broadenings belong to the model with its assumed masses and deformation potential; the effective areas follow from the hard walls and the two side lengths.